# Davydov splitting and polarization ratio for two molecules in P2₁/a: verification in Python

```python
# Davydov splitting of one ungerade molecular vibration in a P21/a crystal
# with two molecules per cell, both on inversion centres.
# Results under test:
#   states Au (dipole along b) and Bu (dipole in the ac plane),
#   nu^2 = nu0^2 + 2 nu0 (J11 +- J12), upper sign Au, lower sign Bu,
#   integrated absorption ratio I(b)/I(ac) = d_b^2/(d_a^2 + d_c*^2).
# Symbols: nu0 site wavenumber; d1, d2 transition dipoles (debye), where d2 is
# d1 rotated by C2 about b; J_st dipole coupling summed over the lattice (cm^-1);
# V cell volume; Cartesian axes x = a, y = b, z = c*.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc

a_len, b_len, c_len, beta_deg = 8.0, 6.0, 10.0, 120.0
beta = np.radians(beta_deg)
A = np.array([a_len, 0.0, 0.0])
B = np.array([0.0, b_len, 0.0])
C = c_len * np.array([np.cos(beta), 0.0, np.sin(beta)])
volume = abs(np.dot(A, np.cross(B, C)))
site = [np.zeros(3), 0.5 * (A + B)]
nu0, dipole_size, damping = 1000.0, 0.3, 5.0
axis = np.array([1.0, 2.0, 2.0]) / 3.0
C2 = np.diag([-1.0, 1.0, -1.0])
dip = [dipole_size * axis, dipole_size * (C2 @ axis)]
debye = 1e-21 / const.c
unit = (debye**2 / (4 * np.pi * const.epsilon_0 * 1e-30)
        / (const.h * const.c * 100))       # debye^2/angstrom^3 in cm^-1

# ---------- symmetry species from the space-group operations ----------
half = np.array([0.5, 0.5, 0.0])
operations = [(np.eye(3), np.zeros(3)), (C2, half),
              (-np.eye(3), np.zeros(3)), (-C2, half)]
irreps = {"Ag": (1, 1, 1, 1), "Bg": (1, -1, 1, -1),
          "Au": (1, 1, -1, -1), "Bu": (1, -1, -1, 1)}


def species(patterns, transform):
    characters = []
    for rot, shift in operations:
        chi = 0.0
        for s, frac in enumerate([np.zeros(3), half]):
            move = rot @ frac + shift - frac
            if np.allclose(move, np.round(move)):
                image = transform(rot, patterns[s])
                chi += np.sum(image * patterns[s]) / np.sum(patterns[s]**2)
        characters.append(chi)
    return characters, {name: int(round(np.dot(row, characters) / 4))
                        for name, row in irreps.items()}


chars_u, count_u = species(dip, lambda r, p: r @ p)
chars_g, count_g = species([np.outer(p, p) for p in dip],
                           lambda r, p: r @ p @ r.T)
assert count_u == {"Ag": 0, "Bg": 0, "Au": 1, "Bu": 1}
assert count_g == {"Ag": 1, "Bg": 1, "Au": 0, "Bu": 0}


# ---------- dipole sums ----------
def weighted_sum(r, weight, p, q):
    dist = np.sqrt(np.einsum("ij,ij->i", r, r))
    keep = (dist > 1e-6) & (weight > 1e-14)
    r, dist, weight = r[keep], dist[keep], weight[keep]
    term = np.dot(p, q) / dist**3 - 3 * (r @ p) * (r @ q) / dist**5
    return unit * np.sum(weight * term)


def grid(u, v, w, nu_, nv_, nw_):
    i, j, k = np.meshgrid(np.arange(-nu_, nu_ + 1), np.arange(-nv_, nv_ + 1),
                          np.arange(-nw_, nw_ + 1), indexing="ij")
    return (i.reshape(-1, 1) * u + j.reshape(-1, 1) * v
            + k.reshape(-1, 1) * w)


ball = grid(A, B, C, 26, 26, 26)


def sphere_matrix(radius, width):
    J = np.zeros((2, 2))
    for s in range(2):
        for t in range(2):
            r = ball + site[t] - site[s]
            dist = np.sqrt(np.einsum("ij,ij->i", r, r))
            weight = 0.5 * erfc((dist - radius) / width)
            J[s, t] = weighted_sum(r, weight, dip[s], dip[t])
    return J


J_sphere = sphere_matrix(80.0, 12.0)
assert np.allclose(J_sphere, sphere_matrix(65.0, 11.0), atol=2e-3)
gram = np.array([[np.dot(p, q) for q in dip] for p in dip])
field_unit = unit * 4 * np.pi / volume
J_zero_field = J_sphere - field_unit * gram / 3


def J_direction(k_hat):
    proj = np.array([np.dot(k_hat, p) for p in dip])
    return J_zero_field + field_unit * np.outer(proj, proj)


def slab_matrix(u, v, w, planes):
    # Infinite planes are summed first: this is the unretarded small-k limit along
    # the normal, with k far below the reciprocal lattice but far above 2 pi nu0.
    normal = np.cross(u, v)
    area = np.linalg.norm(normal)
    normal = normal / area
    J = np.zeros((2, 2))
    for s in range(2):
        for t in range(s, 2):
            value = []
            for radius in (150.0, 300.0, 600.0):
                reach = 1.5 * radius + 50.0
                n_u = int(reach * np.linalg.norm(v) / area) + 2
                n_v = int(reach * np.linalg.norm(u) / area) + 2
                r = grid(u, v, w, n_u, n_v, planes) + site[t] - site[s]
                height = r @ normal
                r2 = np.einsum("ij,ij->i", r, r)
                rho = np.sqrt(np.maximum(r2 - height**2, 0.0))
                weight = 0.5 * erfc((rho - radius) / (0.1 * radius))
                value.append(weighted_sum(r, weight, dip[s], dip[t]))
            # remove the 1/R and 1/R^3 tails of the finite discs
            first = [2 * value[1] - value[0], 2 * value[2] - value[1]]
            J[s, t] = J[t, s] = (8 * first[1] - first[0]) / 7
    return J, normal


slabs = {"001": slab_matrix(A, B, C, 3), "010": slab_matrix(A, C, B, 4),
         "110": slab_matrix(A - B, C, B, 6)}
slab_error = max(np.max(np.abs(J - J_direction(n))) for J, n in slabs.values())
assert slab_error < 5e-3, slab_error


# ---------- crystal modes ----------
def crystal_modes(J):
    values, vectors = np.linalg.eigh(nu0**2 * np.eye(2) + 2 * nu0 * J)
    dipoles = [vectors[0, m] * dip[0] + vectors[1, m] * dip[1] for m in (0, 1)]
    return np.sqrt(values), dipoles


def au_bu(J):
    freq, dipoles = crystal_modes(J)
    m = int(np.argmax([abs(p[1]) for p in dipoles]))
    p_au, p_bu = dipoles[m], dipoles[1 - m]
    assert np.hypot(p_au[0], p_au[2]) < 1e-3 and abs(p_bu[1]) < 1e-3
    return freq[m], freq[1 - m], p_au, p_bu


J11, J12 = J_zero_field[0]
au_T, bu_T, p_au, p_bu = au_bu(J_zero_field)
assert abs(au_T - np.sqrt(nu0**2 + 2 * nu0 * (J11 + J12))) < 1e-3
assert abs(bu_T - np.sqrt(nu0**2 + 2 * nu0 * (J11 - J12))) < 1e-3
au_c, bu_c = au_bu(slabs["001"][0])[:2]
au_b, bu_b = au_bu(slabs["010"][0])[:2]
assert abs(au_c - au_T) < 0.01 and abs(bu_b - bu_T) < 0.01
J_oblique = slabs["110"][0]
freq_ob, dip_ob = crystal_modes(J_oblique)
angle_ob = [np.degrees(np.arccos(abs(p[1]) / np.linalg.norm(p)))
            for p in dip_ob]
assert abs(J_oblique[0, 0] - J_oblique[1, 1]) > 0.1
assert all(0.5 < angle < 89.5 for angle in angle_ob)

# ---------- absorption from the complex refractive index ----------
K = 2 * nu0 * field_unit


def inverse_eps(nu, gamma):
    eps = np.eye(3, dtype=complex)
    for nu_m, p in ((au_T, p_au), (bu_T, p_bu)):
        eps += K * np.outer(p, p) / (nu_m**2 - nu**2 - 1j * gamma * nu)
    return np.linalg.inv(eps)


def integrated_absorption(e):
    def alpha(nu):
        index = np.sqrt(1 / (e @ inverse_eps(nu, damping) @ e))
        return 4 * np.pi * nu * index.imag
    edges = [0.0, 900.0, 980.0, 1000.0, 1020.0, 1100.0, 3000.0, 1e5]
    return sum(quad(alpha, lo, hi, limit=300, epsrel=1e-7)[0]
               for lo, hi in zip(edges[:-1], edges[1:]))


e_a, e_b = np.array([1.0, 0, 0]), np.array([0, 1.0, 0])
e_ac = np.array([axis[0], 0, axis[2]]) / np.hypot(axis[0], axis[2])
I_a, I_b, I_ac = [integrated_absorption(e) for e in (e_a, e_b, e_ac)]
theta = np.arccos(axis[1])
ratio_gas = 1 / np.tan(theta)**2
ratio_face = (axis[1] / axis[0])**2
assert abs(I_b / I_ac / ratio_gas - 1) < 3e-4
assert abs(I_b / I_a / ratio_face - 1) < 3e-4
predicted_I_b = np.pi**2 * K * 2 * dip[0][1]**2
assert abs(I_b / predicted_I_b - 1) < 3e-4
pole_c = brentq(lambda nu: (e_a @ inverse_eps(nu, 0.0) @ e_a).real,
                bu_c - 1.0, bu_c + 1.0)
assert abs(pole_c - bu_c) < 0.01

# ---------- independent crystal of triatomic molecules and springs ----------
# Centre atom: mass 1, charge -2; end atoms: mass 2, charge +1; bond constant 1.
mass = np.array([1.0, 2.0, 2.0] * 2)
charge = np.array([-2.0, 1.0, 1.0] * 2)
bond = 1.2
atoms = np.array([site[s] + x * bond * u for s, u in enumerate([axis, C2 @ axis])
                  for x in (0, 1, -1)])
cells = grid(A, B, C, 3, 3, 3)


def spring_crystal(strength):
    D = np.zeros((6, 3, 6, 3))
    for i in range(6):
        for j in range(6):
            for shift in cells:
                same = i // 3 == j // 3 and not np.any(shift)
                r = atoms[j] + shift - atoms[i]
                dist = np.linalg.norm(r)
                if dist < 1e-8 or dist > 11.3:
                    continue
                if same:
                    k = 1.0 if (i % 3 == 0 or j % 3 == 0) else 0.0
                else:
                    k = strength * (3.0 / dist)**6
                block = k * np.outer(r, r) / dist**2
                D[i, :, i, :] += block / mass[i]
                D[i, :, j, :] -= block / np.sqrt(mass[i] * mass[j])
    D = D.reshape(18, 18)
    values, vectors = np.linalg.eigh(0.5 * (D + D.T))
    dipoles = [(charge / np.sqrt(mass)) @ vectors[:, m].reshape(6, 3)
               for m in (16, 17)]
    m = int(np.argmax([abs(p[1]) / np.linalg.norm(p) for p in dipoles]))
    p, q = dipoles[m], dipoles[1 - m]
    assert np.hypot(p[0], p[2]) < 1e-7 and abs(q[1]) < 1e-7
    stretch = np.array([-4.0, np.sqrt(2), np.sqrt(2)]) / np.sqrt(20)
    e1, e2 = np.zeros((6, 3)), np.zeros((6, 3))
    e1[:3], e2[3:] = np.outer(stretch, axis), np.outer(stretch, C2 @ axis)
    L12 = e1.ravel() @ D @ e2.ravel()
    return values[16 + m] - values[17 - m], 2 * L12, np.dot(p, p) / np.dot(q, q)


strong, weak = 0.004, 0.002
split_s, first_s, ratio_s = spring_crystal(strong)
split_w, first_w, ratio_w = spring_crystal(weak)
split_order = (split_s - first_s) / (split_w - first_w)
ratio_order = (ratio_s - ratio_gas) / (ratio_w - ratio_gas)
assert 3.6 < split_order < 4.4, split_order
assert 1.8 < ratio_order < 2.2, ratio_order

# ---------- output ----------
print(f"cell a, b, c = {a_len}, {b_len}, {c_len} angstrom; beta = {beta_deg} deg")
print(f"cell volume = {volume:.2f} angstrom^3")
print(f"site wavenumber = {nu0:.1f} cm^-1; transition dipole = {dipole_size} D")
print("dipole direction (a, b, c*) =", np.round(axis, 4))
print(f"angle theta between dipole and b = {np.degrees(theta):.2f} deg")
print(f"1 D^2/angstrom^3 = {unit:.2f} cm^-1")
print("characters E, C2, i, sigma, ungerade:", np.round(chars_u).astype(int))
print("species, ungerade vibration:", count_u)
print("characters E, C2, i, sigma, gerade:", np.round(chars_g).astype(int))
print("species, gerade vibration:", count_g)
print(f"sphere sums J11, J12 = {J_sphere[0,0]:.3f}, {J_sphere[0,1]:.3f} cm^-1")
print(f"zero-field J11, J12 = {J11:.3f}, {J12:.3f} cm^-1")
print(f"field unit 4 pi d^2/V = {field_unit*dipole_size**2:.3f} cm^-1")
print(f"largest slab-formula difference = {slab_error:.1e} cm^-1")
print(f"transverse Au, Bu = {au_T:.2f}, {bu_T:.2f} cm^-1")
print(f"transverse splitting Au - Bu = {au_T-bu_T:.2f} cm^-1")
print(f"first-order splitting 2 J12 = {2*J12:.2f} cm^-1")
print(f"k along c*: Au, Bu = {au_c:.2f}, {bu_c:.2f} cm^-1")
print(f"k along c*: splitting Au - Bu = {au_c-bu_c:.2f} cm^-1")
print(f"k along b: Au, Bu = {au_b:.2f}, {bu_b:.2f} cm^-1")
print(f"k along b: splitting Au - Bu = {au_b-bu_b:.2f} cm^-1")
print(f"k normal to (110): J11, J22, J12 = {J_oblique[0,0]:.3f}, "
      f"{J_oblique[1,1]:.3f}, {J_oblique[0,1]:.3f} cm^-1")
print(f"k normal to (110): modes = {freq_ob[0]:.2f}, {freq_ob[1]:.2f} cm^-1")
print(f"their dipole angles from b = {angle_ob[0]:.1f}, {angle_ob[1]:.1f} deg")
print(f"optical pole, light along c*, E along a = {pole_c:.2f} cm^-1")
print(f"damping = {damping} cm^-1")
print(f"integrated absorption, b = {I_b:.4e} cm^-2")
print(f"integrated absorption, a (light along c*) = {I_a:.4e} cm^-2")
print(f"integrated absorption, along Bu dipole = {I_ac:.4e} cm^-2")
print(f"predicted integrated absorption, b = {predicted_I_b:.4e} cm^-2")
print(f"I(b)/I(ac): integrated {I_b/I_ac:.4f}, cot^2 theta {ratio_gas:.4f}")
print(f"I(b)/I(a): integrated {I_b/I_a:.4f}, oriented gas {ratio_face:.4f}")
print("spring crystal, bond constant 1, centre mass 1 (dimensionless):")
for g, full, first, ratio in ((strong, split_s, first_s, ratio_s),
                              (weak, split_w, first_w, ratio_w)):
    print(f"  coupling {g}: squared-frequency splitting {full:.5e}, "
          f"2 L12 {first:.5e}, I(b)/I(ac) {ratio:.6f}")
print(f"  error ratio on halving coupling: splitting {split_order:.3f}, "
      f"intensity ratio {ratio_order:.3f}")
print("all tests passed")
```

Running it gives:

```
cell a, b, c = 8.0, 6.0, 10.0 angstrom; beta = 120.0 deg
cell volume = 415.69 angstrom^3
site wavenumber = 1000.0 cm^-1; transition dipole = 0.3 D
dipole direction (a, b, c*) = [0.3333 0.6667 0.6667]
angle theta between dipole and b = 48.19 deg
1 D^2/angstrom^3 = 5034.12 cm^-1
characters E, C2, i, sigma, ungerade: [ 2  0 -2  0]
species, ungerade vibration: {'Ag': 0, 'Bg': 0, 'Au': 1, 'Bu': 1}
characters E, C2, i, sigma, gerade: [2 0 2 0]
species, gerade vibration: {'Ag': 1, 'Bg': 1, 'Au': 0, 'Bu': 0}
sphere sums J11, J12 = -0.607, -4.894 cm^-1
zero-field J11, J12 = -5.173, -4.387 cm^-1
field unit 4 pi d^2/V = 13.696 cm^-1
largest slab-formula difference = 1.1e-04 cm^-1
transverse Au, Bu = 990.39, 999.21 cm^-1
transverse splitting Au - Bu = -8.82 cm^-1
first-order splitting 2 J12 = -8.77 cm^-1
k along c*: Au, Bu = 990.39, 1011.32 cm^-1
k along c*: splitting Au - Bu = -20.93 cm^-1
k along b: Au, Bu = 1002.61, 999.21 cm^-1
k along b: splitting Au - Bu = 3.40 cm^-1
k normal to (110): J11, J22, J12 = 6.198, -5.044, -3.179 cm^-1
k normal to (110): modes = 994.10, 1007.01 cm^-1
their dipole angles from b = 33.1, 62.4 deg
optical pole, light along c*, E along a = 1011.32 cm^-1
damping = 5.0 cm^-1
integrated absorption, b = 2.4031e+05 cm^-2
integrated absorption, a (light along c*) = 6.0077e+04 cm^-2
integrated absorption, along Bu dipole = 3.0038e+05 cm^-2
predicted integrated absorption, b = 2.4032e+05 cm^-2
I(b)/I(ac): integrated 0.8000, cot^2 theta 0.8000
I(b)/I(a): integrated 4.0000, oriented gas 4.0000
spring crystal, bond constant 1, centre mass 1 (dimensionless):
  coupling 0.004: squared-frequency splitting -2.09016e-05, 2 L12 -2.08726e-05, I(b)/I(ac) 0.800486
  coupling 0.002: squared-frequency splitting -1.04435e-05, 2 L12 -1.04363e-05, I(b)/I(ac) 0.800243
  error ratio on halving coupling: splitting 4.000, intensity ratio 2.000
all tests passed
```
